\section*{Additive cumulative hazards and the bend in a Weibull breakdown plot, part 1}

(Sections cited here and not found follow in the second part.)

\section{First derivation: surviving both modes}

\subsection{Two ways to lose the same device}

A thin SiO$_2$ film between silicon and a gate electrode is held at a constant voltage. Defects are generated throughout the film until some of them line up into a conducting path, and the film breaks down. This wear-out would occur even in a film without flaws, and it is called intrinsic. The film may also have weak places, such as a locally thinned or contaminated spot, where breakdown can come before the wear-out of the rest of the film. Failure at such a place is called extrinsic. Either event is counted here as the end of the device's life.

A sample of devices is stressed and the failure times are recorded. What is wanted is usually the time by which a very small fraction has failed, far below the fractions that the sample can resolve. The data must then be extrapolated, and the result depends on how the two modes combine.

Let $T_i$ be the time at which the intrinsic mode would destroy a given device if the extrinsic mode were absent, and let $T_e$ be the corresponding time for the extrinsic mode. These are latent times, because at most the earlier one is observed. The device fails at
\begin{equation}
T=\min(T_i,T_e).
\end{equation}
Three assumptions are made. Both latent times exist for every device; $T_i$ and $T_e$ are statistically independent; and the stress is the same for all devices and constant in time. The second assumption says that knowing a device to be weak in one respect tells nothing about its strength in the other.

For each mode, $j=i$ or $e$, let $F_j(t)=P(T_j\le t)$ be the fraction that would have failed by time $t$ from that mode alone. The surviving fraction is $S_j=1-F_j$, and the cumulative hazard is
\begin{equation}
H_j(t)=-\ln S_j(t).
\end{equation}
It starts at zero, never decreases, and is close to $F_j$ when $F_j$ is small. The same letters without an index, $F$, $S$ and $H$, refer to the actual failure time $T$.

\subsection{The sum}

A device is alive at time $t$ if neither mode has struck. The event $T>t$ is therefore the joint event $T_i>t$ and $T_e>t$. Independence turns its probability into a product:
\begin{equation}
S(t)=P(T_i>t,\;T_e>t)=P(T_i>t)\,P(T_e>t)=S_i(t)\,S_e(t).
\label{eq:product}
\end{equation}
Taking the negative logarithm of both sides gives
\begin{equation}
H(t)=-\ln S_i(t)-\ln S_e(t)=H_i(t)+H_e(t).
\label{eq:sum}
\end{equation}
The cumulative hazards add. The failed fractions do not, since
\begin{equation}
F=1-(1-F_i)(1-F_e)=F_i+F_e-F_iF_e .
\end{equation}
The last term removes the double counting of devices in which both latent times lie before $t$. It is negligible when both fractions are small, and in that regime adding fractions and adding cumulative hazards amount to the same thing. At large fractions only the second is correct: the sum $F_i+F_e$ can exceed one, whereas $H$ has no upper limit.

\subsection{Two straight lines and their combination}

Nothing has been said so far about the form of $H_j$. To obtain a definite plot, let each mode follow a Weibull law,
\begin{equation}
H_j(t)=\left(\frac{t}{\eta_j}\right)^{\beta_j},
\label{eq:weibull}
\end{equation}
with scale time $\eta_j$ and shape $\beta_j>0$. At $t=\eta_j$ the cumulative hazard is one, so that a fraction $1-e^{-1}$ has failed. A large shape means that failure times are narrowly spread on a logarithmic scale, and a small shape means that they are widely spread. The case considered is $\beta_e<\beta_i$: wear-out is the narrow mode and the defects are the broad one.

A Weibull plot shows
\begin{equation}
W=\ln\left[-\ln(1-F)\right]=\ln H
\end{equation}
against $x=\ln t$, with times measured in seconds before the logarithm is taken. For one mode alone, (\ref{eq:weibull}) gives the straight line
\begin{equation}
W_j=\ln H_j=\beta_j\,(x-\ln\eta_j),
\end{equation}
whose slope is the shape. For both modes together, $H_j=e^{W_j}$ and (\ref{eq:sum}) give
\begin{equation}
W=\ln\left(e^{W_i}+e^{W_e}\right).
\label{eq:lse}
\end{equation}
Both exponentials are positive, so the combined curve lies above each of the two lines at every time. A second way to fail can only raise the failed fraction.

\subsection{The bend}

The lines cross where $W_i=W_e$. Writing this out and collecting the terms in $x$,
\begin{align}
\beta_i(x_c-\ln\eta_i)&=\beta_e(x_c-\ln\eta_e),\\
(\beta_i-\beta_e)\,x_c&=\beta_i\ln\eta_i-\beta_e\ln\eta_e .
\end{align}
With $\Delta=\beta_i-\beta_e$ and $t_c=e^{x_c}$ this is
\begin{equation}
t_c=\left(\frac{\eta_i^{\beta_i}}{\eta_e^{\beta_e}}\right)^{1/\Delta}.
\label{eq:tc}
\end{equation}
The vertical distance between the lines, $D=W_i-W_e$, is linear in $x$ with slope $\Delta$ and vanishes at $x_c$. Hence
\begin{equation}
D=\Delta\,(x-x_c).
\end{equation}

To see the shape of the combined curve, take the factor $e^{(W_i+W_e)/2}$ out of the sum in (\ref{eq:lse}):
\begin{equation}
e^{W_i}+e^{W_e}=e^{(W_i+W_e)/2}\left(e^{D/2}+e^{-D/2}\right).
\end{equation}
The bracket is $2\cosh(D/2)$, and the logarithm becomes
\begin{equation}
W=\frac{W_i+W_e}{2}+\ln\left[2\cosh\frac{D}{2}\right].
\label{eq:cosh}
\end{equation}
The first term is a straight line with the mean slope. The second is an even function of the distance from the crossing and carries the whole bend. Differentiating with $dD/dx=\Delta$, and using $d\ln\cosh u/du=\tanh u$,
\begin{align}
\frac{dW}{dx}&=\frac{\beta_i+\beta_e}{2}+\frac{\Delta}{2}\tanh\frac{D}{2},
\label{eq:tanh}\\
\frac{d^2W}{dx^2}&=\frac{\Delta^2}{4}\,\frac{1}{\cosh^2(D/2)} .
\label{eq:sech}
\end{align}
The curvature is positive at every time if $\Delta\ne0$, so the plot is strictly convex. For $D\to-\infty$ the hyperbolic tangent is $-1$ and the slope is $\beta_e$; for $D\to+\infty$ the slope is $\beta_i$. The plot is shallow at early times and steep at late times.

At the crossing $D=0$. There the curve lies $\ln2$ above the point where the lines meet, because two equal hazards have been added. Its slope is the mean of the two shapes, and its curvature, meaning here the second derivative $d^2W/dx^2$, has its largest value, $\Delta^2/4$. The drawn curve turns most sharply earlier, on its shallower side, by an amount that depends on the scales of the axes, so the visible knee does not mark $t_c$. Away from the crossing, the height above the upper line follows from (\ref{eq:lse}) by taking out the larger exponential; it is $\ln(1+e^{-|D|})$, which decays exponentially with $|D|$.

The bend is smooth and has a definite width. The slope has completed 10\,\% of its change when $\tanh(D/2)=-0.8$, and 90\,\% when $\tanh(D/2)=0.8$. Since $\tanh(D/2)=(e^{D}-1)/(e^{D}+1)$, the second condition gives $e^{D}=1.8/0.2=9$, and the first gives $e^{D}=1/9$. The two values of $x$ differ by $2\ln9/\Delta$, so the times have the ratio
\begin{equation}
\frac{t_{90}}{t_{10}}=81^{1/\Delta}.
\end{equation}
Similar shapes give a broad bend that is hard to recognize in a limited range of data. If the shapes are equal, $D$ does not depend on $x$, the curvature vanishes, and two competing modes produce one straight line. For two independent Weibull modes present in every device, a bend therefore requires different shapes. Dependent modes can give a bent plot even with equal shapes.

\subsection{Numbers for one pair of modes}

Take round model parameters: $\beta_i=5$ and $\eta_i=1000$~s for the intrinsic mode, $\beta_e=0.5$ and $\eta_e=10^7$~s for the extrinsic one. The long extrinsic scale time means that few devices have a weak place that matters before wear-out: by 1000~s, the extrinsic mode alone would have made only about 1\,\% of them fail. Then $\Delta=4.5$, and (\ref{eq:tc}) gives
\begin{equation}
t_c=\left(\frac{10^{15}}{10^{3.5}}\right)^{1/4.5}\ \mathrm{s}=10^{11.5/4.5}\ \mathrm{s}=359.4\ \mathrm{s}.
\end{equation}
Each cumulative hazard is there $(t_c/\eta_i)^5=0.005995$. The sum is $0.01199$, and the failed fraction is $1-e^{-0.01199}=1.192\,\%$. The slope is $(5+0.5)/2=2.75$ and the curvature is $4.5^2/4=5.06$. The middle 80\,\% of the change in slope takes place between 220.5~s and 585.6~s, a ratio of 2.655.

Random sampling of a million pairs of independent latent times gave a failed fraction of 1.219\,\% at $t_c$. The standard error of such a count is about 0.011\,\% of the devices, so the deviation is about 2.5 standard errors. This is more than a typical fluctuation, though inside the limit of five standard errors set for the test. A sharper test, by numerical integration, is given with the second derivation.

A sample shows the lower half of the bend only if it contains failures from before the crossing. Among 50 devices, the expected number of failures before $t_c$ is $50\times0.01192\approx0.6$, and the probability of seeing none is $e^{-50\times0.01199}\approx0.55$. More often than not, such a sample would hold no failure from before the crossing.

\subsection{What the bend does to a projected lifetime}

Let the target be a failed fraction of 100~ppm, for which $H=-\ln(1-10^{-4})\approx10^{-4}$. The intrinsic mode alone would reach it at
\begin{equation}
1000\ \mathrm{s}\times(10^{-4})^{1/5}=158.5\ \mathrm{s},
\end{equation}
and the extrinsic mode alone at
\begin{equation}
10^7\ \mathrm{s}\times(10^{-4})^{2}=0.1\ \mathrm{s}.
\end{equation}
At 0.1~s the intrinsic cumulative hazard is $10^{-20}$, so the lifetime with both modes is also 0.1~s to the digits given. Ignoring the extrinsic mode overestimates it 1585 times.

Near the crossing both modes matter. One per cent of the devices have failed at 335.6~s, compared with 398.5~s for the intrinsic mode alone and 1010~s for the extrinsic mode alone. The combined lifetime is shorter than either, because $H$ exceeds each $H_j$ and so reaches any given value sooner.

Suppose now that no mode is ignored on purpose, but a straight line is drawn through the upper part of the data. The 10\,\% and 90\,\% points lie at 627.7~s and 1180.4~s, with ordinates $\ln[-\ln0.9]=-2.250$ and $\ln[-\ln0.1]=0.834$. The slope is
\begin{equation}
\frac{0.834+2.250}{\ln(1180.4/627.7)}=4.88 .
\end{equation}
Extended down to the target, $W=-9.210$, the line gives
\begin{equation}
627.7\ \mathrm{s}\times\exp\left(\frac{-9.210+2.250}{4.88}\right)\approx151\ \mathrm{s},
\end{equation}
about 1500 times the true value. The slope differs from the intrinsic shape by little more than 2\,\%, and gives no warning.

The direction of this error follows from convexity. Let $x_0<x_1<x_2$, and let $s$ be the slope of the chord from $x_1$ to $x_2$. On a strictly convex curve the chord from $x_0$ to $x_1$ has a smaller slope, so
\begin{equation}
W(x_0)>W(x_1)-s\,(x_1-x_0).
\end{equation}
The right-hand side is the extended line. It lies below the true curve at all earlier times, and so it reaches the target ordinate too late. In this model, a line through two points of the true curve always overestimates the lifetime at a percentile below both points. Between the two points the chord lies above the curve, and the error has the opposite sign.

All of this holds at one stress. If a change of voltage multiplies $\eta_i$ and $\eta_e$ by different factors, each line shifts by its own amount, and the crossing must be found anew from (\ref{eq:tc}). The two modes must then be projected separately and their cumulative hazards added at the new stress.

\section{Second derivation: counting failures as they occur}

\subsection{Symbols and results carried over}

A device has latent failure times $T_i$ (intrinsic) and $T_e$ (extrinsic) and fails at the earlier one, $T$. The failed fraction is $F$, the surviving fraction is $S=1-F$, and $H=-\ln S$ is the cumulative hazard; an index $i$ or $e$ refers to one mode acting alone. For independent modes the first derivation gave $S=S_iS_e$ and $H=H_i+H_e$. With $H_j=(t/\eta_j)^{\beta_j}$, $\beta_e<\beta_i$ and $\Delta=\beta_i-\beta_e$, the ordinate $W=\ln H$ is a convex function of $x=\ln t$, and $H_i=H_e$ at the crossing time $t_c$. The example has $\beta_i=5$, $\eta_i=1000$~s, $\beta_e=0.5$, $\eta_e=10^7$~s and $t_c=359.4$~s.

The same result is now obtained without starting from the joint survival of two latent times. The starting point is what can be recorded: when a device fails, and from which cause.

For independent latent times, the cumulative hazards of the two modes add, and two Weibull modes of different shape give a convex plot on which a straight line through two points of the true curve overestimates the lifetime at lower percentages. It remains to obtain the sum from the recorded times and causes of failure, and to compare what the two derivations assume.
